# How the 1s level of muonic bismuth-209 responds to radius, charge and mass

## Model and question

I treat the muon as a spinless, nonrelativistic particle in the field of a rigid, uniformly charged sphere of radius $R$ and charge $Ze$, with $Z$ = 83 and mass number $A$ = 209. I assume a muon mass of 207 electron masses, a nuclear mass of $A$ amu, and $R=r_0A^{1/3}$ with an assumed $r_0$ = 1.2 fm. All results belong to this model. The radius is 7.12 fm, and the reduced mass $m$ is 105.7 MeV/$c^2$.

With $k=Z\alpha\hbar c$, $U=k/R$ and $x=r/R$, the potential energy is

$$V=\begin{cases}-\tfrac12U(3-x^2), & x\le1,\\ -U/x, & x\ge1.\end{cases}$$

How does the 1s binding energy $B=-E$ respond when I change one of $R$, $Z$, $m$ and hold the other two fixed?

## Oscillator limit and bounds

The Hamiltonian is $H=U[-\nabla_x^2/(2s)+V/U]$ with $s=mkR/\hbar^2$, the radius in units of the muonic Bohr radius. Here $U$ = 16.8 MeV and $s$ = 2.31.

The parabola, continued to all $r$, has the levels

$$E_N=-\tfrac32U+\left(N+\tfrac32\right)\hbar\omega,\qquad \omega=\sqrt{\frac{k}{mR^3}},\qquad N=0,1,\dots$$

so that $\hbar\omega=U/\sqrt s$ = 11.0 MeV. It exceeds the point-charge potential by

$$U\left(\frac{x^2-3}{2}+\frac1x\right)=U\,\frac{(x-1)^2(x+2)}{2x}\ge0 .$$

Since $V$ coincides with the parabola inside and with $-k/r$ outside, it lies between them. The variational principle orders the ground states in the same way:

$$B_{\rm osc}=\tfrac32U\left(1-s^{-1/2}\right)<B<B_C=\frac{mk^2}{2\hbar^2}=\tfrac12Us .$$

The level therefore lies between −19.4 and −8.61 MeV. Also $B<\tfrac32U$, the depth of the well, so $B/B_{\rm osc}\to1$ as $s\to\infty$. This is the oscillator limit.

## Reasoning first

Bounds on $B$ do not by themselves bound its slopes, so I need the derivatives. Let $T$ be the mean kinetic energy, and treat $Z$ as continuous. The Hellmann–Feynman theorem gives $m\,\partial_mB=T$. Because $B/U$ is a function of $s\propto mZR$ and $U\propto Z/R$,

$$m\,\partial_mB=T,\qquad R\,\partial_RB=-(B-T),\qquad Z\,\partial_ZB=B+T .$$

The derivative $R\,\partial_RV$ at fixed $r$ is $\tfrac32U(1-x^2)$ inside and zero outside. Its mean equals $B-T$ by the same theorem, so $0<T<B$. Binding thus weakens with radius and strengthens with mass and charge, the charge exponent $\partial\ln B/\partial\ln Z$ lying between 1 and 2.

The oscillator also limits $T$. The difference $2(V+\tfrac32U)-r\,dV/dr$ vanishes inside and equals $3U(1-1/x)>0$ outside. The virial theorem $2T=\langle r\,dV/dr\rangle$, with $\langle V\rangle=-B-T$, then gives

$$T<\tfrac12\left(\tfrac32U-B\right)<\tfrac34\hbar\omega .$$

Since $m\,\partial_mB_{\rm osc}=\tfrac34\hbar\omega$ and $R\,\partial_RB_{\rm osc}=-(B_{\rm osc}-\tfrac34\hbar\omega)$, the excess $B-B_{\rm osc}$ falls when either $m$ or $R$ grows.

I can now predict five changes. Here $\Delta$ means new minus old, $B_C$ and $B_{\rm osc}$ without an argument are the old values, and $\lambda$ = 1.01.

1. **Radius multiplied by $\lambda$.** The binding falls, but more slowly than $1/R$: $-(1-1/\lambda)B_C<\Delta B<\Delta B_{\rm osc}$.
2. **Radius halved.** The binding rises, and the ceiling $B_C$ does not move: $0<\Delta B<B_C-B_{\rm osc}$.
3. **One charge removed.** With $\eta=(Z-1)/Z$, the binding is multiplied by a factor between $\eta^2$ and $\eta$: $-(1-\eta^2)B_C<\Delta B<-(1-\eta)B_{\rm osc}$.
4. **Mass multiplied by $\lambda$.** The binding rises by less than the oscillator's: $0<\Delta B<\Delta B_{\rm osc}$.
5. **Mass multiplied by 10.** The new lower bound exceeds the old ceiling: $B_{\rm osc}(10m)-B_C<\Delta B<\Delta B_{\rm osc}$.

## Then the calculation

I expand the state in normalised Gaussians proportional to $e^{-a_ix^2}$, with $a_i=(7/4)^{i-7}$ and $i=0,\dots,15$. With $p=a_i+a_j$, the overlap and Hamiltonian matrices are

$$S_{ij}=\left(\frac{2\sqrt{a_ia_j}}{p}\right)^{3/2},$$

$$H_{ij}=US_{ij}\left[\frac{3a_ia_j}{sp}-\frac32\left(1-\frac1{2p}\right)\operatorname{erf}\sqrt p-\frac{3e^{-p}}{2\sqrt{\pi p}}\right].$$

The lowest root of $\det(H-ES)=0$ gives $B$ = 10.6 MeV. A central difference in $\ln m$, with a step of 0.001 to each side, gives $T$ = 5.15 MeV, below the limit of 8.28 MeV. Repeating the diagonalisation for each change, I obtain these shifts, all in MeV:

| Change | Predicted lower limit | Predicted upper limit | $\Delta B_{\rm osc}$ | Calculated $\Delta B$ |
|---|---|---|---|---|
| $R\to\lambda R$ | −0.192 | −0.00391 | −0.00391 | −0.0542 |
| $R\to R/2$ | 0 | 10.8 | −5.11 | 3.66 |
| $Z\to Z-1$ | −0.464 | −0.104 | −0.203 | −0.189 |
| $m\to\lambda m$ | 0 | 0.0822 | 0.0822 | 0.0512 |
| $m\to10m$ | 0.546 | 11.3 | 11.3 | 9.35 |

## What I read from the table

Each shift has the predicted sign and lies within its limits. The three small ones follow from the single ratio $\tau=T/B$ = 0.486:

$$\frac{\Delta B}{B}\approx\tau\,\Delta\ln m-(1-\tau)\,\Delta\ln R+(1+\tau)\,\Delta\ln Z .$$

This gives −0.0542, −0.191 and 0.0512 MeV for changes 1, 3 and 4.

The oscillator understates the first shift by a factor of 14. Its slope, $R\,\partial_RB_{\rm osc}=-\tfrac32U[1-3/(2\sqrt s)]$, vanishes at $s=9/4$, just below the model's value. Halving the radius carries $s$ past that zero, and $\Delta B_{\rm osc}$ comes out with the wrong sign, although $B_{\rm osc}$ remains a valid bound.

The tenfold mass moves the system toward the oscillator limit. At $s$ = 23.1, the excess $B-B_{\rm osc}$ has shrunk from 2.0 MeV to 0.011 MeV.